**Desorption with readsorption in a flow cell: the Cvetanović–Amenomiya equation**

**1. Premises and symbols**

A solid with N moles of identical adsorption sites sits in a cell swept by carrier gas. The temperature rises linearly, T = T₀ + βt with β > 0. θ is the fraction of occupied sites, θ₀ its value at T₀, with 0 < θ₀ < 1.

P1. The gas in the cell and in the pores is perfectly mixed. The adsorbate has one concentration C (mol per volume) everywhere, outlet included.
P2. The inlet carries no adsorbate. The volume flow F, taken at cell temperature and pressure, is constant during a run.
P3. Langmuir kinetics: one molecule per site, no dissociation, no interaction between adsorbed molecules. Desorption runs at N k_d θ, adsorption at N k_a C(1 − θ), both in mol per time.
P4. Accumulation in the gas phase is set to zero (quasi-steady gas).
P5. K ≡ k_d/k_a = K₀ exp(−Q/RT), with constants K₀ > 0 and Q > 0.

Convention for the heat: Q is a molar energy and belongs to an equilibrium constant written in concentrations. The isosteric enthalpy of desorption is defined as ΔH = RT²(∂ln p/∂T) at fixed θ. For an ideal gas p = CRT, and at equilibrium C is K times a function of θ, so

ΔH = RT²(Q/RT² + 1/T) = Q + RT.  (1)

The adsorption heat is ΔH with the sign of heat released. Q is what enters the exponent below.

**2. The effective rate constant**

With P4, net desorption equals outflow:

N k_d θ − N k_a C(1 − θ) = FC.

Solve for C:

C = N k_d θ / [F + N k_a(1 − θ)].  (2)

What leaves the cell has left the surface, so −N dθ/dt = FC. Insert (2) and divide numerator and denominator by F:

−dθ/dt = k_eff θ,  k_eff = k_d / [1 + k_a N(1 − θ)/F].  (3)

The term k_a N(1 − θ)/F is the ratio of the readsorption rate N k_a C(1 − θ) to the outflow FC.

**3. Free readsorption**

P6. k_a N(1 − θ)/F ≫ 1 throughout the run; the leading term in this limit is kept.

Then F drops out of the denominator of (2):

C = Kθ/(1 − θ) = K₀ exp(−Q/RT) θ/(1 − θ).  (4)

This is the Langmuir isotherm: gas and surface are in equilibrium, and the flow carries the equilibrium gas away. With dθ/dt = β dθ/dT and the abbreviation a = F/(Nβ), the balance −N dθ/dt = FC becomes

dθ/dT = −aKθ/(1 − θ).  (5)

**4. The peak condition**

The signal is C. As F is constant, C and the desorption rate FC peak together. Take the logarithm of (4) and differentiate along the run, where θ depends on T:

d ln C/dT = Q/RT² + [1/θ + 1/(1 − θ)] dθ/dT.

The bracket equals 1/[θ(1 − θ)]. With (5), θ cancels from the numerator:

d ln C/dT = Q/RT² − aK/(1 − θ)².  (6)

At the peak, T = Tp and θ = θp, this vanishes:

**Q/(RTp²) = F K₀ exp(−Q/RTp) / [Nβ(1 − θp)²].**  (7)

This is the Cvetanović–Amenomiya equation for free readsorption. By (1), its left side is also (ΔH − RTp)/(RTp²), with ΔH taken at Tp.

Is it a maximum? Differentiate (6) once more along the run:

d² ln C/dT² = −2Q/RT³ − [aK/(1 − θ)²] Q/RT² − [2aK/(1 − θ)³] dθ/dT.

By (5) the last term is +2θ[aK/(1 − θ)²]². At the stationary point (7) replaces aK/(1 − θ)² by Q/RTp²:

d² ln C/dT² = −2Q/RTp³ − (Q/RTp²)²(1 − 2θp).

This is negative for θp ≤ 1/2. If θ₀ ≤ 1/2, then θ stays below 1/2 because (5) makes it fall. Every stationary point is then a maximum. Two maxima would need a minimum between them, so there is at most one peak.

**5. Closing the problem: the coverage at the peak**

Equation (7) has two unknowns, Tp and θp. The second relation is the integral of (5). Separate the variables:

(1/θ − 1) dθ = −aK dT.

Integrate from T₀ to T:

ln(θ₀/θ) − (θ₀ − θ) = aK₀[G(T) − G(T₀)],  (8)
G(T) = T exp(−Q/RT) + (Q/R) Ei(−Q/RT).

Ei is the exponential integral. To check G, use d Ei(−Q/RT)/dT = −exp(−Q/RT)/T. Then

dG/dT = exp(−Q/RT)[1 + Q/RT − Q/RT] = exp(−Q/RT).

Equations (7) and (8) fix Tp and θp for given θ₀ and T₀. F, N and β enter through a alone, so doubling N/F moves the peak exactly as doubling β does.

**6. What the spectrum yields**

*Coverage.* If the sample is empty at the end of the ramp, integrating −dθ/dT = aC from T to the end gives

θ(T) = a ∫ C dT′, taken from T to the end of the ramp.  (9)

N must be known separately, for example from the saturation uptake.

*Heat from one spectrum.* By (4), K(Tp) = Cp(1 − θp)/θp. Insert this in (7):

Q = RTp² F Cp / [Nβθp(1 − θp)].  (10)

K₀ has dropped out.

*Heat from two spectra.* Write (7) as aTp²/(1 − θp)² = (Q/RK₀) exp(Q/RTp). Divide run 2 by run 1 and take logarithms:

Q = R ln{a₂T₂²(1 − θ₁)² / [a₁T₁²(1 − θ₂)²]} / (1/T₂ − 1/T₁).  (11)

Here T₁, T₂ and θ₁, θ₂ are peak values. The slope gives the energy Q of the equilibrium constant K. The activation energy of k_d does not appear separately.

*Shift with N/F.* Hold β and θp fixed and take the logarithmic differential of (7) in the form used for (11):

−d ln(N/F) + 2 d ln Tp = −(Q/RTp) d ln Tp,

d ln Tp/d ln(N/F) = 1/(2 + Q/RTp) > 0.  (12)

More sites or a slower flow move the peak to higher temperature.

**7. Finite exchange rate**

Drop P6 and suppose instead that k_a is independent of temperature. Let r = k_a N/F. The signal is proportional to k_d θ/[1 + r(1 − θ)], and by P5 d ln k_d/dT = Q/RT². Hence the peak condition reads

0 = Q/RT² + {1/θ + r/[1 + r(1 − θ)]} dθ/dT.

The brace equals (1 + r)/{θ[1 + r(1 − θ)]}. With dθ/dT from (3),

Q/(RTp²) = k_d(1 + r) / {β[1 + r(1 − θp)]²}.  (13)

- r → ∞: the right side tends to k_d/[βr(1 − θp)²] = FK/[Nβ(1 − θp)²], which is (7).
- r → 0: the right side tends to k_d/β, and the peak condition contains no N/F.

The coverage integral follows from (3) in the same way as (8):

(1 + r) ln(θ₀/θ) − r(θ₀ − θ) = (k_a K₀/β)[G(T) − G(T₀)].  (14)

**8. Illustration: CO₂ from zeolite 13X**

Take a model sample with uniform Langmuir sites standing for CO₂ on zeolite 13X. The results are those of the model.

Conditions: sample mass 50 mg, T₀ = 300 K, θ₀ = 0.5, β = 0.2 K/s. Run 1 has F = 0.8 cm³/s, run 2 has F = 0.4 cm³/s.

Assumed parameters: site density 3 mol/kg, Q = 40 kJ/mol, K₀ = 2 × 10⁵ mol/m³, and a temperature-independent k_a = 100 m³/(mol s).

*Step 1, sites.* N = 1.50 × 10⁻⁴ mol.

*Step 2, test of P6.* Since θ ≤ θ₀, the ratio k_a N(1 − θ)/F is at least 9380 in run 1. Run 2, with the slower flow, has a larger bound.

*Step 3, peaks.* Solve (7) for θp as a function of Tp, insert it in (8), and find the root:

Run 1: Tp = 384.0 K, θp = 0.230.
Run 2: Tp = 403.2 K, θp = 0.229.

Both θp lie below 1/2, so both points are maxima. Halving the flow doubles N/F and raises Tp by 19.2 K.

*Step 4, finite exchange.* Equations (13) and (14) with the assumed k_a change Tp of run 1 by 0.0023 K.

*Step 5, heat.* Locate the maxima of the two computed signals C(T) directly and read off their coverages. Equation (10) applied to run 1 returns Q = 40.0 kJ/mol, and (11) applied to both runs returns Q = 40.0 kJ/mol, in agreement with the input. By (1), the isosteric enthalpy of desorption at the peak of run 1 is ΔH = 43.2 kJ/mol.